# Boltzmann negative ions and the ambipolar coefficient of positive ions

A quasineutral plasma contains electrons, one species of singly charged positive ion and one of singly charged negative ion, with densities $n_e$, $n_+$ and $n_-$. All quantities vary along $x$ alone, and a prime denotes $\partial/\partial x$. The elementary charge is $e>0$, and $E$ is the electric field along $x$. The particle fluxes are

$$\Gamma_+=-D_+n_+'+\mu_+n_+E,\qquad \Gamma_-=-D_-n_-'-\mu_-n_-E,\qquad \Gamma_e=-D_en_e'-\mu_en_eE .$$

Both ion species have the temperature $T_i$ and the electrons have $T_e$; both temperatures are uniform. Each species obeys the Einstein relation $D_s=\mu_sk_BT_s/e$. Define

$$\gamma=\frac{T_e}{T_i},\qquad \alpha=\frac{n_-}{n_e},$$

where $\alpha$ is the local electronegativity. A subscript 0 on a density marks its value at a reference point, here the centre of the plasma.

## Problem 1: The power law

In the electron flux and in the negative-ion flux, let drift and diffusion cancel. Find $n_-$ as a function of $n_e$. Evaluate the result where $n_e/n_{e0}=0.97$, for $\gamma=1$ and for a model discharge with an assumed $\gamma=100$.

### Solution

Setting $\Gamma_e=0$ and using the Einstein relation gives

$$E=-\frac{k_BT_e}{e}\,\frac{n_e'}{n_e}. \tag{1}$$

Setting $\Gamma_-=0$ gives in the same way

$$E=-\frac{k_BT_i}{e}\,\frac{n_-'}{n_-}.$$

Both species feel the same field, so

$$\frac{n_-'}{n_-}=\gamma\,\frac{n_e'}{n_e}. \tag{2}$$

Since $\gamma$ is uniform, integration from the centre yields

$$\frac{n_-}{n_{-0}}=\left(\frac{n_e}{n_{e0}}\right)^{\gamma}. \tag{3}$$

The coefficients $D_-$ and $\mu_-$ enter only through their ratio, which the temperature fixes.

For $\gamma=100$ the negative-ion density at the stated point is 0.0476 of its central value. For $\gamma=1$ it is 0.970, the same fraction as for the electrons. The hot electrons set up a field that confines the colder negative ions to the centre; at equal temperatures the two profiles have the same shape.

## Problem 2: The positive-ion flux

Use quasineutrality, $n_+=n_e+n_-$, to write the positive-ion flux as $\Gamma_+=-D_{a+}n_+'$, and find $D_{a+}$.

### Solution

Equation (2) is equivalent to $n_-'=\gamma\alpha\,n_e'$. Differentiating the quasineutrality condition therefore gives

$$n_+'=(1+\gamma\alpha)\,n_e'. \tag{4}$$

The drift term follows from the field (1). With $\mu_+k_BT_e/e=\gamma D_+$ and $n_+/n_e=1+\alpha$,

$$\mu_+n_+E=-\gamma D_+(1+\alpha)\,n_e'=-D_+\,\frac{\gamma(1+\alpha)}{1+\gamma\alpha}\,n_+'.$$

Adding the diffusion term $-D_+n_+'$ gives

$$D_{a+}=D_+\left[1+\frac{\gamma(1+\alpha)}{1+\gamma\alpha}\right]
=D_+\,\frac{1+\gamma+2\gamma\alpha}{1+\gamma\alpha}. \tag{5}$$

This is the Thompson ambipolar coefficient. For $\gamma\ne1$ it depends on position through $\alpha$, unless $\alpha$ is zero everywhere.

## Problem 3: Limits in the electronegativity

Find the limits of $D_{a+}$ for small and large $\alpha$, and state what must be small or large in each. Tabulate $D_{a+}/D_+$ for $\gamma=1$ and for the assumed $\gamma=100$ of Problem 1.

### Solution

Subtracting 2 from the ratio in (5) leaves a single fraction:

$$\frac{D_{a+}}{D_+}=2+\frac{\gamma-1}{1+\gamma\alpha}. \tag{6}$$

For $\gamma\alpha\ll1$ the denominator tends to 1, and

$$D_{a+}\to D_+(1+\gamma),$$

the coefficient of a plasma without negative ions. The condition concerns $\gamma\alpha$, so for large $\gamma$ a small $\alpha$ alone is not sufficient.

For large $\alpha$ at fixed $\gamma$ the fraction vanishes, and

$$D_{a+}\to2D_+ .$$

If $\gamma>1$, the fraction is positive and smaller than $1/\alpha$, because $\alpha(\gamma-1)<1+\gamma\alpha$. Thus $\alpha\gg1$ suffices for this limit, whatever the value of $\gamma>1$. If $\gamma<1$, the fraction is negative with magnitude below $1/(1+\gamma\alpha)$, and $\gamma\alpha\gg1$ suffices.

| $\alpha$ | $D_{a+}/D_+$ at $\gamma=1$ | $D_{a+}/D_+$ at $\gamma=100$ |
|---:|---:|---:|
| 0.001 | 2.00 | 92.0 |
| 0.1 | 2.00 | 11.0 |
| 1 | 2.00 | 2.98 |
| 10 | 2.00 | 2.10 |

At $\gamma=1$ the fraction in (6) is zero for every $\alpha$. The value $2D_+$ is then no longer a limit but holds at any electronegativity.

## Problem 4: What zero electron flux means

Let the net electric current be zero and keep $\Gamma_-=0$. Charge balance then requires $\Gamma_e=\Gamma_+$, so a strictly vanishing electron flux would forbid any positive-ion flux. Resolve the conflict by finding

$$s=-\frac{\Gamma_e}{D_en_e'},$$

the ratio of the net electron flux to its diffusive part, at a point where $n_e'\ne0$. Write $\varepsilon=D_+/D_e$.

### Solution

With $\Gamma_e=-sD_en_e'$ retained, the electron equation gives

$$E=-(1-s)\,\frac{k_BT_e}{e}\,\frac{n_e'}{n_e}.$$

The field (1) is reduced by the factor $1-s$. The condition $\Gamma_-=0$ now gives $n_-'=\gamma\alpha(1-s)n_e'$, and the positive-ion flux becomes

$$\Gamma_+=-D_+n_e'\left[1+\gamma\alpha(1-s)+\gamma(1+\alpha)(1-s)\right].$$

Equating this to $-sD_en_e'$ yields a linear equation for $s$,

$$s=\varepsilon\left[1+\gamma(1+2\alpha)(1-s)\right],$$

with the solution

$$s=\frac{\varepsilon\,(1+\gamma+2\gamma\alpha)}{1+\varepsilon\gamma(1+2\alpha)}<\varepsilon\,(1+\gamma+2\gamma\alpha). \tag{7}$$

The premise of Problem 1 is therefore $s\ll1$: the net electron flux is small compared with the diffusion and drift terms that nearly cancel in it. It need not be small compared with $\Gamma_+$, to which it is equal. A sufficient condition is

$$\varepsilon\,(1+\gamma+2\gamma\alpha)\ll1 .$$

As $\varepsilon\to0$ at fixed $\gamma$ and $\alpha$, $s$ vanishes and equations (1) to (5) are recovered. At fixed $\varepsilon$ and $\gamma$, the bound in (7) grows with $\alpha$, so the condition becomes more demanding as electrons become scarce.

## Problem 5: A thermalised afterglow

The power to a discharge between two plane walls at $x=\pm L/2$ has been switched off, and the electrons have cooled to the gas temperature, so that $\gamma=1$. From this moment, $t=0$, volume reactions are neglected and all densities are taken to vanish at the walls. The initial profiles are proportional to $\cos(\pi x/L)$, with electronegativity $\alpha_0$.

Find the densities as functions of time to leading order in $\varepsilon$. Determine when the electrons would disappear, and how long the premise of Boltzmann electrons lasts.

The model has $T_e=T_i=300$ K and $L=5$ cm. Its assumed parameters are $\alpha_0=2$, $\mu_+=2$ m² V⁻¹ s⁻¹ and $\mu_e=2000$ m² V⁻¹ s⁻¹.

### Solution

**Negative ions.** With the field (1) and $\gamma=1$, the negative-ion flux is

$$\Gamma_-=-D_-\left(n_-'-n_-\frac{n_e'}{n_e}\right)=-D_-n_e\,\alpha'.$$

It vanishes when $\alpha$ is uniform, as it is at $t=0$. Without flux or reactions, the negative-ion density stays constant in time:

$$n_-=\alpha_0n_{e0}\cos\frac{\pi x}{L},$$

where $n_{e0}$ is the central electron density at $t=0$.

**Positive ions.** Equation (6) gives $D_{a+}=2D_+$ at every point and time, so the continuity equation is linear:

$$\frac{\partial n_+}{\partial t}=2D_+n_+''.$$

The cosine profile keeps its shape and decays exponentially:

$$n_+=(1+\alpha_0)\,n_{e0}\,e^{-t/\tau}\cos\frac{\pi x}{L},\qquad \tau=\frac{L^2}{2\pi^2D_+}.$$

**Electrons.** Quasineutrality gives

$$n_e=n_{e0}\left[(1+\alpha_0)e^{-t/\tau}-\alpha_0\right]\cos\frac{\pi x}{L}. \tag{8}$$

All three profiles remain proportional to one another. Hence $\alpha$ stays uniform and $\Gamma_-$ stays zero, which makes the solution self-consistent. Since $n_-$ is constant in time, electrons and positive ions are lost at equal rates, and

$$\frac{\partial n_e}{\partial t}=\frac{\partial n_+}{\partial t}=-\frac{n_+}{\tau}=-\frac{1+\alpha}{\tau}\,n_e .$$

The relative decay rate of the electrons exceeds that of the positive ions by the factor $1+\alpha$. This factor rises with time, because $n_e$ falls while $n_-$ does not.

**Disappearance of the electrons.** The bracket in (8) reaches zero at the finite time

$$t_*=\tau\ln\left(1+\frac1{\alpha_0}\right).$$

**Duration of the premise.** For $\gamma=1$ the bound in (7) is $s<2\varepsilon(1+\alpha)$, with $\varepsilon=\mu_+/\mu_e$. Let the tolerated value of this bound be $\delta=0.05$. It is reached when the electronegativity is

$$\alpha_1=\frac{\delta}{2\varepsilon}-1 .$$

Since $n_+/n_-=1+1/\alpha$, the corresponding time is

$$t_1=\tau\ln\frac{1+1/\alpha_0}{1+1/\alpha_1}.$$

**Numbers.** The Einstein relation gives $D_+=0.0517$ m² s⁻¹, so $D_{a+}=0.103$ m² s⁻¹ and $\tau=2.45$ ms. The bound $2\varepsilon(1+\alpha)$ starts at 0.00600 and reaches $\delta$ at $\alpha_1=24.0$, after $t_1=0.893$ ms. By then the central electron density has dropped to 0.0833 of its initial value, and the positive-ion density to 0.694 of its own.

The extrapolated disappearance time is $t_*=0.993$ ms. It lies beyond $t_1$, so the last part of the electron decay falls outside the chosen tolerance. Up to $t_1$, the model afterglow has Boltzmann electrons within that tolerance, negative ions with the same profile as the electrons, and positive ions that diffuse with

$$D_{a+}=2D_+,$$

even though the electronegativity rises from $\alpha_0$ to $\alpha_1$.